# The sharp passivation front of hydrogen in acceptor-doped silicon: a numerical check

```python
# Result under test: hydrogen entering a solid with dense irreversible traps
# makes a sharp front at depth s, with s^2 = 2 D H0 t / N, when H0/N is small
# and k H0 t is large.
# D: hydrogen diffusivity; H0: surface hydrogen concentration; N: trap density;
# t: time; k: capture coefficient; ell = sqrt(D/(k N)): capture length.
# The example uses cm, s, cm^-3 internally. Grid tests use arbitrary units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp, quad, trapezoid
from scipy.interpolate import PchipInterpolator
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf


def g(y):
    return y + np.expm1(-y)


def evolve(D, k, surface, traps, release, times, length, cells):
    """Integrate the original transport and capture equations on a grid."""
    x = np.linspace(0, length, cells + 1)
    dx = x[1]

    def rate(_, state):
        h, a = state[0::2], state[1::2]
        capture = k * h * a - release * (traps - a)
        out = np.zeros_like(state)
        out[2:-2:2] = (D * (h[2:] - 2 * h[1:-1] + h[:-2]) / dx**2
                       - capture[1:-1])
        out[1::2] = -capture
        return out

    start = np.zeros(2 * len(x))
    start[0] = surface
    start[1::2] = traps
    sol = solve_ivp(rate, (0, times[-1]), start, method="LSODA",
                    t_eval=times, lband=2, uband=2, rtol=1e-7, atol=1e-10)
    assert sol.success
    return x, sol.y[0::2].T, sol.y[1::2].T


def position(x, active_fraction, level):
    keep = (active_fraction > 1e-3) & (active_fraction < 0.999)
    return np.interp(level, active_fraction[keep], x[keep])


def stefan_lambda(ratio):
    return brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z*z) * erf(z) - ratio,
                  1e-8, 3, xtol=1e-15, rtol=1e-14)


# Fixed shape of the moving acceptor profile, in units of ell
width_factor = quad(lambda y: 1 / np.sqrt(2 * g(y)),
                    -np.log(0.9), -np.log(0.1))[0]
half_offset = (quad(lambda y: np.exp(-y) / np.sqrt(2 * g(y)),
                    np.log(2), 60)[0] - np.sqrt(2 * g(np.log(2))))

# Small surface concentration, finite capture rate
D1, k1, h1, n1 = 2.0, 3.0, 0.005, 4.0
ell1 = np.sqrt(D1 / (k1 * n1))
Y1 = np.array([1.0, 10.0, 50.0, 200.0])
t1 = Y1 / (k1 * h1)
x1, H1, A1 = evolve(D1, k1, h1, n1, 0.0, t1, 32 * ell1, 320)
dose_errors, moment_errors = [], []
for j, Y in enumerate(Y1):
    trapped_depth = trapezoid(1 - A1[j] / n1, x1)
    predicted = np.sqrt(2*D1*h1/n1 * (t1[j] - (1-np.exp(-Y))/(k1*h1)))
    dose_errors.append(abs(trapped_depth / predicted - 1))
    moment = trapezoid(x1 * (H1[j] + n1 - A1[j]), x1)
    moment_errors.append(abs(moment / (D1 * h1 * t1[j]) - 1))
    if Y >= 50:
        fraction = A1[j] / n1
        width = position(x1, fraction, 0.9) - position(x1, fraction, 0.1)
        assert abs(width / (width_factor * ell1) - 1) < 0.01
        half = position(x1, fraction, 0.5)
        assert abs(half - predicted - half_offset * ell1) < 0.03 * ell1
        part = (fraction > 0.05) & (fraction < 0.9)
        profile = np.sqrt(g(-np.log(fraction[part])) / g(Y))
        assert np.max(abs(H1[j][part] / h1 / profile - 1)) < 0.02
assert max(dose_errors) < 5e-3
assert max(moment_errors) < 1e-3
late_ratio = trapezoid(1 - A1[-1]/n1, x1)**2 / (2*D1*h1*t1[-1]/n1)
assert abs(late_ratio - 1) < 0.01

# Surface concentration not small: the simple law needs its correction
h2 = 2.0
t2 = np.array([200.0, 400.0]) / (k1 * h2)
x2, H2, A2 = evolve(D1, k1, h2, n1, 0.0, t2, 40 * ell1, 400)
squares = [trapezoid(1 - a / n1, x2)**2 for a in A2]
grid_slope = (squares[1] - squares[0]) / (t2[1] - t2[0])
stefan_slope = 4 * stefan_lambda(h2 / n1)**2 * D1
assert abs(grid_slope / stefan_slope - 1) < 0.01
large_ratio = grid_slope / (2 * D1 * h2 / n1)
assert large_ratio < 0.9
small = 1e-3
coefficient = (1 - 2 * stefan_lambda(small)**2 / small) / small
assert abs(coefficient - 1 / 3) < 1e-3

# Traps that release hydrogen: local balance and unchanged first moment
balance1 = 0.02 * h1
x3, H3, A3 = evolve(D1, k1, h1, n1, k1 * balance1, t1, 45 * ell1, 450)
middle = np.argmin(abs(x3 - 10 * ell1))
local_balance = balance1 / (balance1 + H3[-1][middle])
assert abs(A3[-1][middle] / n1 / local_balance - 1) < 0.03
moment3 = trapezoid(x3 * (H3[-1] + n1 - A3[-1]), x3)
assert abs(moment3 / (D1 * h1 * t1[-1]) - 1) < 1e-3

# Example: boron-doped silicon, round parameters of rough typical size
T, D, H0, N, time = 420.0, 1e-8, 1e15, 1e17, 300.0
relative_permittivity, ni = 11.7, 1.4e13
attempt, release_energy, contact_radius = 1e14, 1.3, 0.5e-7
e = const.e
Vt = const.k * T / e
eps = relative_permittivity * const.epsilon_0 / 100       # F/cm
coulomb_radius = e / (4 * np.pi * eps * Vt)
screening = np.sqrt(eps * Vt / (e * N))
k = 4 * np.pi * D * coulomb_radius
ell = np.sqrt(D / (k * N))
front = np.sqrt(2 * D * H0 * time / N)
stefan_front = 2 * stefan_lambda(H0 / N) * np.sqrt(D * time)
release = attempt * np.exp(-release_energy / Vt)
balance = release / k
active_mean = balance / H0 * np.log1p(H0 / balance)


def field_gain(depth, permittivity):
    """Front flux over its field-free value, with all hydrogen positive,
    no pair release and a neutral surface."""
    layer = int(round(depth / min(depth / 200, 5e-7)))
    step = depth / layer
    x = np.arange(layer + int(3e-5 / step) + 1) * step
    acceptors = np.where(np.arange(len(x)) > layer, N, 0.0)
    acceptors[layer] = N / 2
    free = H0 * np.clip(1 - x / depth, 0, None)
    free[layer:] = 0
    pot = np.arcsinh((free - acceptors) / (2 * ni))       # units of kT/e
    slot = free * np.exp(pot)
    scale = step**2 * e / (permittivity * Vt)
    for _ in range(500):
        previous = pot.copy()
        for _ in range(100):
            plus, minus = (slot + ni) * np.exp(-pot), ni * np.exp(pot)
            residual = (scale * (plus - minus - acceptors)[1:-1]
                        + pot[2:] - 2 * pot[1:-1] + pot[:-2])
            band = np.ones((3, len(x) - 2))
            band[1] = -2 - scale * (plus + minus)[1:-1]
            change = solve_banded((1, 1), band, -residual)
            size = np.max(abs(change))
            pot[1:-1] += change * min(1, 2 / max(size, 1e-30))
            if size < 1e-9:
                break
        else:
            raise AssertionError("potential did not converge")
        weight = np.exp(pot[:layer + 1])
        pieces = step * (weight[1:] + weight[:-1]) / 2
        remaining = np.append(np.cumsum(pieces[::-1])[::-1], 0)
        slot[:layer + 1] = H0 * weight[0] * remaining / remaining[0]
        if np.max(abs(pot - previous)) < 1e-7:
            return weight[0] * depth / remaining[0]
    raise AssertionError("hydrogen flux did not converge")


neutral_gain = 1 + (np.sqrt(H0**2 + 4 * ni**2) - 2 * ni) / H0
# A tiny permittivity enforces charge neutrality in the full solver
solver_neutral_gain = field_gain(front, eps * 1e-6)
assert abs(solver_neutral_gain / neutral_gain - 1) < 0.03
gain = field_gain(front, eps)
depths = np.array([0.05, 0.1, 0.2, 0.4, 0.8, 1.5, 2.5, 4, 6, 9]) * 1e-4
gains = np.array([field_gain(s, eps) for s in depths])
travel = PchipInterpolator(np.append(0, depths),
                           np.append(0, depths / gains)).antiderivative()
field_front = brentq(lambda s: N / (D * H0) * travel(s) - time,
                     1e-8, depths[-1])


def pairing_flux(beta):
    """Steady front flux with quadratic loss, over the loss-free value."""
    z = np.linspace(0, 1, 201)
    c = np.sqrt(beta / 6)
    guess = (1 - z) / (1 + c * z)**2
    sol = solve_bvp(lambda z, y: np.vstack((y[1], beta * y[0]**2)),
                    lambda a, b: np.array([a[0] - 1, b[0]]), z,
                    np.vstack((guess, np.gradient(guess, z))),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    return -sol.sol(1.0)[1]


assert abs((1 - pairing_flux(0.02)) / 0.02 * 12 - 1) < 0.01
repelled_radius = coulomb_radius / np.expm1(coulomb_radius / contact_radius)
beta_neutral = 8 * np.pi * contact_radius * H0 * front**2
beta_ion = 8 * np.pi * repelled_radius * H0 * front**2
flux_neutral, flux_ion = pairing_flux(beta_neutral), pairing_flux(beta_ion)

print("GRID TESTS")
print(f"trapped dose, largest relative gap to formula on this grid: {max(dose_errors):.1e}")
print(f"largest relative error of first moment (blind to grid spacing): {max(moment_errors):.1e}")
print(f"depth^2 over simple law, H0/N={h1/n1:.5f}, Y=200: {late_ratio:.4f}")
print(f"depth^2 slope over simple law, H0/N={h2/n1:.1f}: {large_ratio:.4f}")
print(f"same ratio from instant-capture formula: "
      f"{stefan_slope/(2*D1*h2/n1):.4f}")
print(f"coefficient of H0/N in the correction: {coefficient:.4f}")
print(f"10-90 % front width / ell: {width_factor:.3f}")
print(f"(half-active depth - trapped depth) / ell: {half_offset:.3f}")
print("EXAMPLE INPUTS")
print(f"temperature: {T:.0f} K; thermal voltage: {Vt*1e3:.2f} mV")
print(f"D: {D:.1e} cm2/s; time: {time:.0f} s")
print(f"H0: {H0:.1e} cm^-3; N: {N:.1e} cm^-3; H0/N: {H0/N:.3f}")
print(f"relative permittivity: {relative_permittivity}; ni: {ni:.1e} cm^-3")
print(f"release attempt rate: {attempt:.1e} 1/s; "
      f"energy: {release_energy:.2f} eV")
print(f"hydrogen pairing contact radius: {contact_radius*1e7:.2f} nm")
print("FIELD-FREE FRONT")
print(f"Coulomb capture radius: {coulomb_radius*1e7:.2f} nm")
print(f"hole screening length: {screening*1e7:.1f} nm")
print(f"capture coefficient k: {k:.3e} cm3/s")
print(f"front depth: {front*1e4:.3f} um = {front*1e7:.0f} nm")
for factor in (0.25, 4):
    other = np.sqrt(2 * D * H0 * factor * time / N)
    print(f"front depth at {factor*time:.0f} s: {other*1e4:.3f} um")
print(f"free-diffusion length sqrt(D t): {np.sqrt(D*time)*1e4:.2f} um")
print(f"trapped dose N s: {N*front:.3e} cm^-2")
print(f"front speed at the end: {front/(2*time)*1e7:.2f} nm/s")
print(f"depth with finite H0/N: {stefan_front*1e4:.3f} um")
print(f"capture length ell: {ell*1e7:.1f} nm")
print(f"10-90 % front width without release: {width_factor*ell*1e7:.1f} nm")
print(f"k H0 t: {k*H0*time:.3e}; delay 1/(k H0): {1/(k*H0):.4f} s")
print("NEGLECTED EFFECTS")
print(f"mean trap spacing N^(-1/3): {N**(-1/3)*1e7:.1f} nm")
print(f"pair release rate: {release:.3e} 1/s; lifetime: {1/release:.1f} s")
print(f"release balance K: {balance:.2e} cm^-3; K/H0: {balance/H0:.2e}")
print(f"mean active fraction behind front: {active_mean*100:.2f} %")
print(f"field gain of flux, neutral-layer formula, no release: {neutral_gain:.3f}")
print(f"same gain from solver at tiny permittivity: "
      f"{solver_neutral_gain:.3f}")
print(f"field gain of flux at field-free depth, no release, neutral surface: {gain:.2f}")
print(f"depth at end if all hydrogen is positive, no release, neutral surface: {field_front*1e4:.2f} um")
print(f"field depth / field-free depth: {field_front/front:.2f}")
print(f"pairing strength, neutral atoms: {beta_neutral:.1f}")
print(f"front flux left by pairing, neutral atoms: {flux_neutral:.3f}")
print(f"pairing radius of repelling ions: {repelled_radius*1e7:.4f} nm")
print(f"pairing strength, repelling ions: {beta_ion:.3f}")
print(f"front flux left by pairing, repelling ions: {flux_ion:.3f}")
print("every check passed")
```

Printed output:

```
GRID TESTS
trapped dose, largest relative gap to formula on this grid: 2.7e-04
largest relative error of first moment (blind to grid spacing): 1.2e-06
depth^2 over simple law, H0/N=0.00125, Y=200: 0.9946
depth^2 slope over simple law, H0/N=0.5: 0.8641
same ratio from instant-capture formula: 0.8641
coefficient of H0/N in the correction: 0.3332
10-90 % front width / ell: 3.447
(half-active depth - trapped depth) / ell: -0.161
EXAMPLE INPUTS
temperature: 420 K; thermal voltage: 36.19 mV
D: 1.0e-08 cm2/s; time: 300 s
H0: 1.0e+15 cm^-3; N: 1.0e+17 cm^-3; H0/N: 0.010
relative permittivity: 11.7; ni: 1.4e+13 cm^-3
release attempt rate: 1.0e+14 1/s; energy: 1.30 eV
hydrogen pairing contact radius: 0.50 nm
FIELD-FREE FRONT
Coulomb capture radius: 3.40 nm
hole screening length: 15.3 nm
capture coefficient k: 4.273e-14 cm3/s
front depth: 2.449 um = 2449 nm
front depth at 75 s: 1.225 um
front depth at 1200 s: 4.899 um
free-diffusion length sqrt(D t): 17.32 um
trapped dose N s: 2.449e+13 cm^-2
front speed at the end: 4.08 nm/s
depth with finite H0/N: 2.445 um
capture length ell: 15.3 nm
10-90 % front width without release: 52.7 nm
k H0 t: 1.282e+04; delay 1/(k H0): 0.0234 s
NEGLECTED EFFECTS
mean trap spacing N^(-1/3): 21.5 nm
pair release rate: 2.516e-02 1/s; lifetime: 39.7 s
release balance K: 5.89e+11 cm^-3; K/H0: 5.89e-04
mean active fraction behind front: 0.44 %
field gain of flux, neutral-layer formula, no release: 1.972
same gain from solver at tiny permittivity: 1.975
field gain of flux at field-free depth, no release, neutral surface: 3.12
depth at end if all hydrogen is positive, no release, neutral surface: 4.30 um
field depth / field-free depth: 1.75
pairing strength, neutral atoms: 75.4
front flux left by pairing, neutral atoms: 0.208
pairing radius of repelling ions: 0.0038 nm
pairing strength, repelling ions: 0.571
front flux left by pairing, repelling ions: 0.955
every check passed
```
